**Incomplete 4f screening, ion size and ligand crowding from La³⁺ to Lu³⁺**

The program compares the model s = 1 + n⟨1 − q_f(r/s)⟩/Z₀ with self-consistent Dirac calculations of fifteen spherical ions using local exchange. Here s is the shrink factor of the 5p shell, n the number of 4f electrons, q_f the fraction of a 4f electron inside radius r, and Z₀ the mean enclosed charge felt by 5p in La³⁺. It asserts that the 5p radius falls and the effective charge rises at every step, and that the model gives s − 1 within a factor of two for Gd and Lu; the output shows 87 % and 74 % of the self-consistent values. It also asserts that the electrostatic field of the added protons and 4f charges gives more than half of the contraction, and that compressing the 4f cloud weakens this effect; the printed shares are 95 % and 52 %. Further assertions check the orbital scaling law, the bond response 1/(1 − 2ρ/d) for bond length d and repulsion length ρ, and the solid-angle coverage by donor spheres. For a rough six-oxygen precursor model the bond shortens by 0.032 nm and coverage rises from 56 % to 78 %. This bond contraction is larger than the roughly 0.02 nm fall in measured ionic radii, and a donor–donor repulsion of 0.2 eV per pair at contact, with range ρ and the La bond held at 0.24 nm, lowers it to 0.024 nm.

## Program and output

```python
"""
Result under test: the lanthanide contraction follows from incomplete screening.
A 4f electron screens radius r only by its charge fraction q_f(r) inside r, so
the 5p shell of Ln3+ feels a growing charge and shrinks by a factor s:
    s = 1 + n <1 - q_f(r/s)> / Z0
n: number of 4f electrons; <>: average over the whole La3+ 5p density;
Z0: enclosed charge averaged in the same way.
The bond d follows the ion wall R as dd/dR = 1/(1 - 2 rho/d), and N donors of
radius r_L cover G = N (1 - cos t)/2 of the sphere, with sin t = r_L/d.
Ions: spherical Dirac equation with local exchange, in Hartree atomic units.
Bonds: nm and eV. Model inputs are rough values for Ln tris(beta-diketonates).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import minimize, minimize_scalar

LIGHT = 1 / const.alpha
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
x = np.linspace(np.log(1e-6), np.log(40.0), 900)
h = x[1] - x[0]
r = np.exp(x)
w = h * r


def inside(density):
    """Number of electrons inside each radius, from a radial density."""
    return cumulative_trapezoid(density * r, dx=h, initial=0)


def hartree(density):
    outer = cumulative_trapezoid(density, dx=h, initial=0)
    return inside(density) / r + outer[-1] - outer


def whiten(functions):
    values, vectors = np.linalg.eigh((functions * w) @ functions.T)
    return (vectors / np.sqrt(values)).T


def make_channel(kappa):
    """Kinetically balanced Gaussian basis for one Dirac symmetry."""
    l = kappa if kappa > 0 else -kappa - 1
    top = 3e7 if l < 2 else 3e4
    count = int(np.log(top / 0.04) / np.log(2.1)) + 1
    a = (0.04 * 2.1 ** np.arange(count))[:, None]
    large = r ** (l + 1) * np.exp(-a * r**2)
    slope = ((l + 1 + kappa) / r - 2 * a * r) * large
    norm = np.sqrt((large**2) @ w)[:, None]
    large, slope = large / norm, slope / norm
    small = slope / np.sqrt((slope**2) @ w)[:, None]
    mix = whiten(large)
    large, slope = mix @ large, mix @ slope
    small = whiten(small) @ small
    return dict(kappa=kappa, l=l, large=large, small=small,
                coupling=(small * w) @ slope.T)


channels = {k: make_channel(k) for k in (-1, 1, -2, 2, -3, 3, -4)}


def solve(channel, potential, c, states):
    """Lowest electron states: energies and radial densities."""
    large, small = channel["large"], channel["small"]
    m = len(large)
    link = c * channel["coupling"]
    H = np.block([[(large * (w * potential)) @ large.T, link.T],
                  [link, (small * (w * potential)) @ small.T
                   - 2 * c**2 * np.eye(m)]])
    energy, vec = np.linalg.eigh(H)
    vec = vec[:, m:m + states]
    return (energy[m:m + states],
            (vec[:m].T @ large)**2 + (vec[m:].T @ small)**2)


def ion(Z, nf, start=None, c=LIGHT, exchange=2 / 3, extra=0.0):
    """Self-consistent ion: 54 xenon-like electrons plus nf 4f electrons."""
    if start is None:
        tf = (1 + 0.53 * r * Z ** (1 / 3) / 0.8853) ** -2
        start = (Z - 3) * (1 - tf) / r
    screen = start.copy()
    shells = {0: 5, 1: 4, 2: 2, 3: 1}
    for _ in range(200):
        potential = -Z / r + screen + extra
        total, p5, f4 = np.zeros_like(r), np.zeros_like(r), np.zeros_like(r)
        for kappa, ch in channels.items():
            l = ch["l"]
            if l == 3 and nf == 0:
                continue
            dens = solve(ch, potential, c, shells[l])[1]
            places = 2 * abs(kappa)
            total += places * (nf / 14 if l == 3 else 1) * dens.sum(axis=0)
            if l == 1:
                p5 += places / 6 * dens[3]
            if l == 3:
                f4 += places / 14 * dens[0]
        n = total / (4 * np.pi * r**2)
        new = hartree(total) - 1.5 * exchange * (3 * n / np.pi) ** (1 / 3)
        error = np.max(np.abs(r * (new - screen)))
        screen += 0.45 * (new - screen)
        if error < 1e-5:
            break
    assert error < 1e-5, "self-consistency not reached"
    assert abs(total @ w - 54 - nf) < 1e-4
    return dict(Z=Z, screen=screen, potential=potential, total=total,
                p5=p5, f4=f4, radius=p5 @ (w * r))


def outer_lobe(p5):
    """Normalized weights of the 5p density outside its last minimum."""
    i = int(np.argmax(p5))
    while p5[i - 1] < p5[i]:
        i -= 1
    weight = p5 * w
    weight[:i] = 0
    return weight / weight.sum()


# Solver against the closed Dirac energies of a one-electron ion
for kappa, level in ((-1, 1), (-2, 2)):
    za = 57 / LIGHT
    gamma = np.sqrt(kappa**2 - za**2)
    closed = LIGHT**2 * (1 / np.sqrt(1 + (za / (level - abs(kappa)
                                             + gamma))**2) - 1)
    found = solve(channels[kappa], -57 / r, LIGHT, 1)[0][0]
    assert abs(found / closed - 1) < 1e-4

# All fifteen trivalent ions
names = "La Ce Pr Nd Pm Sm Eu Gd Tb Dy Ho Er Tm Yb Lu".split()
ions = []
for n in range(15):
    ions.append(ion(57 + n, n, ions[-1]["screen"] if ions else None))
la, gd, lu = ions[0], ions[7], ions[14]
radius = np.array([q["radius"] for q in ions])
zeff = np.array([(q["p5"] * w) @ (q["Z"] - inside(q["total"]))
                 for q in ions])
assert np.all(np.diff(radius) < 0) and np.all(np.diff(zeff) > 0)
shrink = radius[0] / radius

# Scaling law: a potential s^2 V(s r) shrinks a nonrelativistic orbital by s
shift = int(round(0.14 / h))
s_test = np.exp(shift * h)
scaled = -3 * s_test / r
scaled[:-shift] = s_test**2 * la["potential"][shift:]
orbital = [solve(channels[-2], v, 20 * LIGHT, 4)[1][3] @ (w * r)
           for v in (la["potential"], scaled)]
assert abs(orbital[0] / orbital[1] / s_test - 1) < 1e-3


# Incomplete-screening model against the self-consistent ions
def screening_model(weight):
    """Shrink factors and mean unscreened part per 4f electron."""
    charge = weight @ (57 - inside(la["total"]))
    factors, parts = [1.0], [0.0]
    for n in range(1, 15):
        qf = inside(ions[n]["f4"])
        s = 1.0
        for _ in range(200):
            outside = weight @ (1 - np.interp(r / s, r, qf))
            s = 1 + n * outside / charge
        factors.append(s)
        parts.append(outside)
    return np.array(factors), np.array(parts), charge


model, leak, charge_all = screening_model(la["p5"] * w)
model_outer, leak_outer, charge_outer = screening_model(outer_lobe(la["p5"]))
for n in (7, 14):       # one-average model: only the size is claimed
    ratio = (model[n] - 1) / (shrink[n] - 1)
    assert 0.5 < ratio < 2, (names[n], ratio, model[n], shrink[n],
                             model_outer[n])

# Cause: only the electrostatic field of 14 protons and 14 4f charges is added
field = 14 * (hartree(lu["f4"]) - 1 / r)
only_field = ion(57, 0, la["screen"], extra=field)
tight = 2 * np.interp(2 * r, r, lu["f4"], right=0)
tight_field = ion(57, 0, la["screen"], extra=14 * (hartree(tight) - 1 / r))
full_drop = radius[0] - radius[14]
field_part = (radius[0] - only_field["radius"]) / full_drop
tight_part = (radius[0] - tight_field["radius"]) / full_drop
assert 0.5 < field_part < 1.2, (field_part, tight_part)
assert tight_part < 0.7 * field_part, (field_part, tight_part)


# Neglected or chosen features of the ion calculation
def percent_drop(**options):
    first = ion(57, 0, la["screen"], **options)["radius"]
    last = ion(71, 14, lu["screen"], **options)["radius"]
    return 100 * (1 - last / first)


drop = 100 * (1 - radius[14] / radius[0])
drop_nonrel = percent_drop(c=20 * LIGHT)
drop_slater = percent_drop(exchange=1.0)


def contour(q):
    """Radius where the ion density falls to 0.001 electron per bohr^3."""
    logn = np.log(q["total"] / (4 * np.pi * r**2) + 1e-200)
    i = np.where(logn > np.log(1e-3))[0][-1]
    part = (logn[i] - np.log(1e-3)) / (logn[i] - logn[i + 1])
    return np.exp(x[i] + part * h) * BOHR


# Best spreading of N donors on a sphere
def spread(N):
    rng = np.random.default_rng(4)
    pairs = np.triu_indices(N, 1)

    def unit(v):
        p = v[:3 * N].reshape(N, 3)
        return p / np.linalg.norm(p, axis=1)[:, None]

    def cosines(v):
        p = unit(v)
        return (p @ p.T)[pairs]

    best, points = 2.0, None
    for _ in range(8):
        start = np.append(rng.normal(size=3 * N), 1.0)
        fit = minimize(lambda v: v[-1], start, method="SLSQP",
                       constraints={"type": "ineq",
                                    "fun": lambda v: v[-1] - cosines(v)},
                       options={"maxiter": 200, "ftol": 1e-10})
        worst = cosines(fit.x).max()
        if worst < best:
            best, points = worst, unit(fit.x)
    gaps = np.linalg.norm(points[pairs[0]] - points[pairs[1]], axis=1)
    return np.arccos(best) / 2, np.sum(1 / gaps)


packing = {N: spread(N) for N in (6, 7, 8)}
assert abs(np.degrees(packing[6][0]) - 45) < 0.05
antiprism = np.degrees(np.arccos((2 * np.sqrt(2) - 1) / 7)) / 2
assert abs(np.degrees(packing[8][0]) - antiprism) < 0.05

# Ionic bond model
d0, r_L, rho, donor_charge, temperature = 0.24, 0.14, 0.035, 0.5, 450.0
R0 = d0 - r_L
attraction = {N: donor_charge * (3 - donor_charge * packing[N][1] / N)
              for N in packing}


def energy(d, R, N=6, contact=0.0):
    """Energy per donor; contact is the donor-donor repulsion at touching."""
    touch = contact * np.exp(-(np.sqrt(2) * d0 - 2 * r_L) / rho)
    B = attraction[6] * COULOMB * rho / d0**2 - 2 * np.sqrt(2) * touch
    return (-attraction[N] * COULOMB / d + B * np.exp(-(d - R - r_L) / rho)
            + 2 * contact * np.exp(-(np.sqrt(2) * d - 2 * r_L) / rho))


def bond(R, N=6, contact=0.0):
    return minimize_scalar(energy, bounds=(0.16, 0.40), method="bounded",
                           args=(R, N, contact), options={"xatol": 1e-10}).x


assert abs(bond(R0) - d0) < 1e-6
gain = 1 / (1 - 2 * rho / d0)
gain_numeric = (bond(R0 + 1e-3) - bond(R0 - 1e-3)) / 2e-3
assert abs(gain_numeric / gain - 1) < 0.01
bonds = np.array([bond(R0 / s) for s in shrink])
stiff = attraction[6] * COULOMB / d0**2 * (1 / rho - 2 / d0)
e3 = [energy(d0 + k * 1e-4, R0) for k in (-1, 0, 1)]
assert abs((e3[0] - 2 * e3[1] + e3[2]) / 1e-8 / stiff - 1) < 1e-3
thermal = np.sqrt(const.k * temperature / const.e / stiff)


# Crowding, checked by rays that hit or miss the donor spheres
def cover(d, N=6):
    return N * (1 - np.sqrt(1 - (r_L / d)**2)) / 2


k = np.arange(200000) + 0.5
height = 1 - 2 * k / len(k)
turn = np.pi * (1 + np.sqrt(5)) * k
ring = np.sqrt(1 - height**2)
rays = np.array([ring * np.cos(turn), ring * np.sin(turn), height])
for d in (bonds[0], bonds[14]):
    along = np.abs(rays).max(axis=0)       # nearest of six octahedral donors
    hit = d * np.sqrt(np.maximum(0, 1 - along**2)) < r_L
    assert abs(hit.mean() - cover(d)) < 1e-3
crowd_power = -(1 + 1 / np.sqrt(1 - (r_L / d0)**2))
numeric_power = (np.log(cover(d0 * 1.001) / cover(d0 * 0.999))
                 / np.log(1.001 / 0.999))
assert abs(numeric_power / crowd_power - 1) < 1e-4

print("Inputs: La-O %.3f nm, donor radius %.3f nm, rho %.3f nm"
      % (d0, r_L, rho))
print("Inputs: donor charge -%.1f e, La wall radius R %.3f nm, T %.0f K"
      % (donor_charge, R0, temperature))
print("Ion  n  <r>5p(nm)  Zeff(e)  s_SCF  s_model  bond(nm)  coverage(%)")
for n in range(15):
    print("%s %3d   %.5f   %.3f   %.4f  %.4f   %.4f    %.2f"
          % (names[n], n, radius[n] * BOHR, zeff[n], shrink[n], model[n],
             bonds[n], 100 * cover(bonds[n])))
for n in (1, 7, 14):
    print("%s: mean 4f radius %.5f nm; unscreened part per 4f electron %.4f"
          % (names[n], ions[n]["f4"] @ (w * r) * BOHR, leak[n]))
print("5p radius drop La-Gd %.5f nm, Gd-Lu %.5f nm"
      % ((radius[0] - radius[7]) * BOHR, (radius[7] - radius[14]) * BOHR))
print("5p contraction La-Lu: %.2f %%" % drop)
print("Model/SCF ratio of s-1: Gd %.3f, Lu %.3f"
      % tuple((model[n] - 1) / (shrink[n] - 1) for n in (7, 14)))
print("Same ratio, outer 5p lobe only: Gd %.3f, Lu %.3f"
      % tuple((model_outer[n] - 1) / (shrink[n] - 1) for n in (7, 14)))
print("Outer lobe only: La charge %.3f e, unscreened part in Lu %.4f"
      % (charge_outer, leak_outer[14]))
print("Share of La 5p density inside the outer lobe's inner edge: %.2f %%"
      % (100 * (1 - (la["p5"] * w)[outer_lobe(la["p5"]) > 0].sum())))
print("Share of contraction from 4f electrostatics alone: %.1f %%"
      % (100 * field_part))
print("Same share with 4f cloud compressed twofold: %.1f %%"
      % (100 * tight_part))
print("Contraction without relativity: %.2f %%" % drop_nonrel)
print("Contraction with 1.5 times the exchange: %.2f %%" % drop_slater)
print("Radius at density 0.001 per bohr^3: La %.4f nm, Lu %.4f nm"
      % (contour(la), contour(lu)))
print("Wall radius R of Lu: %.5f nm" % (R0 / shrink[14]))
print("Bond response dd/dR at La: %.4f" % gain)
print("Bond contraction La-Lu: %.4f nm = %.2f pm"
      % (bonds[0] - bonds[14], 1e3 * (bonds[0] - bonds[14])))
print("Linear estimate of bond contraction: %.4f nm"
      % (gain * (R0 - R0 / shrink[14])))
print("Relative change La-Lu: bond %.2f %%, coverage %.2f %%"
      % (100 * (bonds[14] / bonds[0] - 1),
         100 * (cover(bonds[14]) / cover(bonds[0]) - 1)))
print("Power d ln G / d ln d at La: %.3f" % crowd_power)
for N in (6, 7, 8):
    dN = [bond(R0, N), bond(R0 / shrink[14], N)]
    room = [1e3 * (d * np.sin(packing[N][0]) - r_L) for d in dN]
    print("N=%d: half-angle %.2f deg; bond La %.4f, Lu %.4f nm; "
          "room La %.2f, Lu %.2f pm"
          % (N, np.degrees(packing[N][0]), *dN, *room))
soft = bond(R0, 6, 0.2) - bond(R0 / shrink[14], 6, 0.2)
print("Bond contraction with 0.2 eV donor-donor contact term: %.4f nm" % soft)
print("La breathing stiffness per bond %.1f eV/nm^2; thermal rms of such a spring %.4f nm"
      % (stiff, thermal))
print("all assertions hold")
```

Output:

```
Inputs: La-O 0.240 nm, donor radius 0.140 nm, rho 0.035 nm
Inputs: donor charge -0.5 e, La wall radius R 0.100 nm, T 450 K
Ion  n  <r>5p(nm)  Zeff(e)  s_SCF  s_model  bond(nm)  coverage(%)
La   0   0.09320   8.196   1.0000  1.0000   0.2400    56.33
Ce   1   0.09103   8.375   1.0237  1.0240   0.2367    58.09
Pr   2   0.08907   8.532   1.0463  1.0455   0.2337    59.78
Nd   3   0.08726   8.675   1.0680  1.0650   0.2309    61.41
Pm   4   0.08557   8.807   1.0891  1.0830   0.2283    63.01
Sm   5   0.08398   8.931   1.1097  1.0996   0.2259    64.58
Eu   6   0.08248   9.049   1.1299  1.1152   0.2235    66.13
Gd   7   0.08105   9.163   1.1498  1.1297   0.2213    67.67
Tb   8   0.07969   9.273   1.1694  1.1432   0.2192    69.20
Dy   9   0.07839   9.380   1.1888  1.1561   0.2171    70.72
Ho  10   0.07714   9.484   1.2081  1.1681   0.2151    72.23
Er  11   0.07594   9.588   1.2272  1.1795   0.2132    73.75
Tm  12   0.07478   9.690   1.2462  1.1902   0.2113    75.26
Yb  13   0.07367   9.791   1.2651  1.2005   0.2095    76.78
Lu  14   0.07258   9.892   1.2840  1.2101   0.2078    78.31
Ce: mean 4f radius 0.05641 nm; unscreened part per 4f electron 0.1965
Gd: mean 4f radius 0.04522 nm; unscreened part per 4f electron 0.1518
Lu: mean 4f radius 0.03805 nm; unscreened part per 4f electron 0.1230
5p radius drop La-Gd 0.01214 nm, Gd-Lu 0.00847 nm
5p contraction La-Lu: 22.12 %
Model/SCF ratio of s-1: Gd 0.866, Lu 0.740
Same ratio, outer 5p lobe only: Gd 0.656, Lu 0.439
Outer lobe only: La charge 6.777 e, unscreened part in Lu 0.0604
Share of La 5p density inside the outer lobe's inner edge: 6.67 %
Share of contraction from 4f electrostatics alone: 94.7 %
Same share with 4f cloud compressed twofold: 51.5 %
Contraction without relativity: 20.20 %
Contraction with 1.5 times the exchange: 21.35 %
Radius at density 0.001 per bohr^3: La 0.1862 nm, Lu 0.1626 nm
Wall radius R of Lu: 0.07788 nm
Bond response dd/dR at La: 1.4118
Bond contraction La-Lu: 0.0322 nm = 32.20 pm
Linear estimate of bond contraction: 0.0312 nm
Relative change La-Lu: bond -13.42 %, coverage 39.02 %
Power d ln G / d ln d at La: -2.231
N=6: half-angle 45.00 deg; bond La 0.2400, Lu 0.2078 nm; room La 29.71, Lu 6.93 pm
N=7: half-angle 38.93 deg; bond La 0.2449, Lu 0.2130 nm; room La 13.89, Lu -6.15 pm
N=8: half-angle 37.43 deg; bond La 0.2500, Lu 0.2184 nm; room La 11.95, Lu -7.23 pm
Bond contraction with 0.2 eV donor-donor contact term: 0.0242 nm
La breathing stiffness per bond 548.4 eV/nm^2; thermal rms of such a spring 0.0084 nm
all assertions hold
```
